# The Concentration Step at the Inlet of a Dispersive Plug-Flow Reactor: a numerical check

```python
"""Inlet concentration of a semi-infinite dispersive plug-flow reactor.

Result under test: with flux-conserving (Danckwerts) inlet, steady state,
bounded solution and no reaction upstream,
    C(0+)/C_feed = 2/(1+s),   s = sqrt(1 + 4 k D / U^2),
    C(x) = C(0+) exp(-alpha x),   alpha = U (s-1)/(2 D).
U: gas speed (cm/s), D: axial dispersion coefficient (cm^2/s),
k: first-order volumetric loss (1/s), x: distance from the inlet (cm).
Concentrations in the solver are relative to the feed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros


def root_s(k, D, U):
    return np.sqrt(1 + 4 * k * D / U**2)


def inlet_ratio(k, D, U):
    return 2 / (1 + root_s(k, D, U))


def decay_constant(k, D, U):
    return U * (root_s(k, D, U) - 1) / (2 * D)


def build_balance(flow, disp, sink, h, fixed_inlet=False):
    """Finite-volume balances; disp and sink are arrays over the cells.
    Feed enters by total flux, or with the inlet value held at 1."""
    face = 2 * disp[:-1] * disp[1:] / (disp[:-1] + disp[1:])
    bands = np.zeros((3, len(sink)))
    bands[0, 1:] = flow / 2 - face / h
    bands[2, :-1] = -flow / 2 - face / h
    bands[1] = sink * h
    bands[1, :-1] += flow / 2 + face / h
    bands[1, 1:] += face / h - flow / 2
    bands[1, -1] += flow                  # zero gradient at the outlet
    source = np.zeros(len(sink))
    source[0] = flow
    if fixed_inlet:
        bands[1, 0] += 2 * disp[0] / h
        source[0] += 2 * disp[0] / h
    return bands, source


def solve_steady(flow, disp, sink, h, fixed_inlet=False):
    bands, source = build_balance(flow, disp, sink, h, fixed_inlet)
    return solve_banded((1, 1), bands, source)


def value_at_inlet(c_first, flow, disp_first, h):
    """Inlet value for which the total flux equals the feed flux."""
    g = 2 * disp_first / h
    return (flow + g * c_first) / (flow + g)


def uniform_reactor(k, D, U, length, cells=20000, fixed_inlet=False):
    h = length / cells
    x = (np.arange(cells) + 0.5) * h
    c = solve_steady(U, np.full(cells, D), np.full(cells, k), h, fixed_inlet)
    return x, c, value_at_inlet(c[0], U, D, h), h


# Example inputs: rough regime of hot-wall low-pressure CVD
T, p_torr = 900.0, 0.3
R, L = 2.0, 60.0
U, D, k_s = 200.0, 2000.0, 15.0
fraction, film_density = 0.02, 5e22
k = 2 * k_s / R
s = root_s(k, D, U)
ratio = inlet_ratio(k, D, U)
alpha = decay_constant(k, D, U)

# Inlet value and profile against the numerical reactor
worst = 0.0
for kk in (0.5, k, 300.0):
    a_len = 1 / decay_constant(kk, D, U)
    x, c, c_in, h = uniform_reactor(kk, D, U, 15 * a_len)
    worst = max(worst, abs(c_in - inlet_ratio(kk, D, U)))
    middle = np.interp(2 * a_len, x, c)
    assert abs(middle - inlet_ratio(kk, D, U) * np.exp(-2)) < 1e-5
assert worst < 1e-5

# Weak-loss and strong-loss limits, on the numerical reactor
for kk in (0.1, 0.5):
    a = kk * D / U**2
    c_in = uniform_reactor(kk, D, U, 15 / decay_constant(kk, D, U))[2]
    assert abs(c_in - (1 - a)) < 3 * a**2
a = 1e4
kk = a * U**2 / D
c_in = uniform_reactor(kk, D, U, 15 / decay_constant(kk, D, U))[2]
assert abs(c_in * np.sqrt(a) - 1) < 1 / np.sqrt(a)

# Total consumption equals the feed
consumed = quad(lambda z: k * ratio * np.exp(-alpha * z), 0, np.inf)[0] / U
assert abs(consumed - 1) < 1e-8

# Holding C(0) at the feed value consumes more than convection brings
x, c, _, h = uniform_reactor(k, D, U, 300.0, fixed_inlet=True)
excess = k * c.sum() * h / U
assert abs(excess - (1 + s) / 2) < 1e-3

# Unreactive upstream section: continuous C, same inlet value, layer width D_up/U
h, n_up, n_down = 0.02, 5000, 15000
upstream = []
for D_up in (D, D / 20):
    disp = np.r_[np.full(n_up, D_up), np.full(n_down, D)]
    sink = np.r_[np.zeros(n_up), np.full(n_down, k)]
    c = solve_steady(U, disp, sink, h)
    c_edge = (D_up * c[n_up - 1] + D * c[n_up]) / (D_up + D)
    x = (np.arange(n_up + n_down) + 0.5 - n_up) * h
    c_layer = np.interp(-D_up / U, x, c)
    assert abs(c_edge - ratio) < 3e-4
    assert abs(c_layer - (1 - (1 - ratio) / np.e)) < 3e-4
    upstream.append((D_up, D_up / U, c_edge, c_layer))

# Approach to steady state from an empty tube
cells, length, dt = 2000, 200.0, 2e-4
h = length / cells
bands, source = build_balance(U, np.full(cells, D), np.full(cells, k), h)
bands[1] += h / dt
c, settle = np.zeros(cells), None
for step in range(1, 2501):
    c = solve_banded((1, 1), bands, source + c * h / dt)
    c_in = value_at_inlet(c[0], U, D, h)
    if settle is None and abs(c_in / ratio - 1) < 0.01:
        settle = step * dt
assert settle is not None and abs(c_in - ratio) < 1e-4

# Radial gradients: plug flow with radial diffusion and wall loss
biot = k_s * R / D
N = 40
upper = jn_zeros(0, N)
lower = np.r_[0.0, jn_zeros(1, N - 1)]
beta = np.array([brentq(lambda b: b * j1(b) - biot * j0(b), lo, hi,
                        xtol=1e-14) for lo, hi in zip(lower, upper)])
weight = 4 * biot**2 / (beta**2 * (beta**2 + biot**2))
assert abs(weight.sum() - 1) < 1e-6
k_modes = D * beta**2 / R**2
assert abs(k_modes[0] * (1 + biot / 4) / k - 1) < 2e-5
ratio_radial = np.sum(weight * inlet_ratio(k_modes, D, U))

# Other neglected effects
peclet = U * R / D
ratio_taylor = inlet_ratio(k, D * (1 + peclet**2 / 48), U)
ratio_finite = uniform_reactor(k, D, U, L)[2]
ratio_gas = inlet_ratio(k, D, U * (1 + fraction))
p_pa = p_torr * const.torr
viscosity = 4e-5
drop = 8 * viscosity * (U / 100) * (L / 100) / (R / 100)**2 / p_pa
cells = 20000
h = L / cells
x = (np.arange(cells) + 0.5) * h
# mole-fraction form: density times D is constant, the sink follows density
c = solve_steady(U, np.full(cells, D), k * (1 - drop * x / L), h)
ratio_drop = value_at_inlet(c[0], U, D, h)

# Entrance ramp of wall and gas temperature, activated surface rate
T_cold, ramp, E_act = 600.0, 5.0, 1.6
kB_eV = const.k / const.e
h = 300.0 / cells
x = (np.arange(cells) + 0.5) * h
T_x = np.minimum(T, T_cold + (T - T_cold) * x / ramp)
disp = D * np.sqrt(T_x / T)
sink = k * np.exp(-E_act / kB_eV * (1 / T_x - 1 / T)) * T / T_x
c = solve_steady(U, disp, sink, h)
ramp_start = value_at_inlet(c[0], U, disp[0], h)
ramp_end = np.interp(ramp, x, c)

# Hard-sphere estimates: diameter 0.4 nm, molar masses 30 and 28 g/mol
d, m1, m2 = 4e-10, 30 * const.atomic_mass, 28 * const.atomic_mass
kT = const.k * T
mu = m1 * m2 / (m1 + m2)
D_est = 3 / 8 * kT / p_pa / d**2 * np.sqrt(kT / (2 * np.pi * mu)) * 1e4
free_path = kT / (np.sqrt(2) * np.pi * d**2 * p_pa) * 100
sticking = 4 * k_s / (np.sqrt(8 * kT / (np.pi * m1)) * 100)

# Growth rates
n_feed = fraction * p_pa / kT * 1e-6
growth_feed = k_s * n_feed / film_density * 1e7 * 60
sccm = (U * np.pi * R**2 * 60 * p_pa / const.atm
        * const.zero_Celsius / T)
cross = np.log(1 / ratio) / (k / U - alpha)


def shift(value):
    return 100 * (value / ratio - 1)


print(f"temperature {T:.0f} K, pressure {p_torr:.1f} Torr")
print(f"tube radius {R:.1f} cm, hot length {L:.0f} cm")
print(f"U = {U:.0f} cm/s, D = {D:.0f} cm^2/s, k_s = {k_s:.0f} cm/s")
print(f"hard-sphere estimate of D: {D_est:.0f} cm^2/s")
print(f"sticking probability matching k_s: {sticking:.1e}")
print(f"total gas flow: {sccm:.1f} sccm (0 C, 1 atm)")
print(f"volumetric loss k = {k:.1f} 1/s")
print(f"4kD/U^2 = {4*k*D/U**2:.3f}, s = {s:.3f}")
print(f"C(0+)/C_feed = {ratio:.4f}")
print(f"largest solver-formula difference: {worst:.1e}")
print(f"decay length 1/alpha = {1/alpha:.2f} cm")
print(f"plug-flow decay length U/k = {U/k:.2f} cm")
print(f"consumption/feed, flux inlet: {consumed:.4f}")
print(f"consumption/convective feed, C(0)=C_feed: {excess:.3f}")
for D_up, width, c_edge, c_layer in upstream:
    print(f"upstream D {D_up:.0f} cm^2/s: layer {width:.2f} cm, "
          f"C(0)/C_feed {c_edge:.4f}, one width upstream {c_layer:.4f}")
print(f"inlet within 1% of steady value after {settle*1000:.0f} ms")
print(f"precursor mole fraction {fraction:.2f}, feed {n_feed:.2e} cm^-3")
print(f"film atom density {film_density:.1e} cm^-3")
for z in (0.0, 20.0, L):
    print(f"growth at {z:.0f} cm: dispersive "
          f"{growth_feed*ratio*np.exp(-alpha*z):.2f} nm/min, plug flow "
          f"{growth_feed*np.exp(-k*z/U):.2f} nm/min")
print(f"the two growth profiles cross at {cross:.1f} cm")
print("Neglected effects, change of C(0+)/C_feed:")
print(f"k_s R/D = {biot:.4f}; radial gradients {shift(ratio_radial):+.3f} %")
print(f"UR/D = {peclet:.2f}; Taylor-Aris {shift(ratio_taylor):+.3f} %")
print(f"finite length {shift(ratio_finite):+.1e} %")
print(f"viscosity {viscosity:.0e} Pa s, pressure drop {100*drop:.1f} %; "
      f"effect {shift(ratio_drop):+.2f} %")
print(f"flow faster by {100*fraction:.0f} % (in feed and tube alike): "
      f"{shift(ratio_gas):+.2f} %")
print(f"hard-sphere mean free path {free_path:.3f} cm, over diameter "
      f"{free_path/(2*R):.3f}")
print(f"ramp {T_cold:.0f} to {T:.0f} K over {ramp:.0f} cm, "
      f"activation energy {E_act:.1f} eV")
print(f"mole fraction/feed at ramp start {ramp_start:.3f} "
      f"({shift(ramp_start):+.1f} %), at ramp end {ramp_end:.3f} "
      f"({shift(ramp_end):+.1f} %)")
print("finished without a failed check")
```

Running it gives:

```
temperature 900 K, pressure 0.3 Torr
tube radius 2.0 cm, hot length 60 cm
U = 200 cm/s, D = 2000 cm^2/s, k_s = 15 cm/s
hard-sphere estimate of D: 2088 cm^2/s
sticking probability matching k_s: 7.5e-04
total gas flow: 18.1 sccm (0 C, 1 atm)
volumetric loss k = 15.0 1/s
4kD/U^2 = 3.000, s = 2.000
C(0+)/C_feed = 0.6667
largest solver-formula difference: 2.3e-08
decay length 1/alpha = 20.00 cm
plug-flow decay length U/k = 13.33 cm
consumption/feed, flux inlet: 1.0000
consumption/convective feed, C(0)=C_feed: 1.500
upstream D 2000 cm^2/s: layer 10.00 cm, C(0)/C_feed 0.6667, one width upstream 0.8774
upstream D 100 cm^2/s: layer 0.50 cm, C(0)/C_feed 0.6667, one width upstream 0.8774
inlet within 1% of steady value after 126 ms
precursor mole fraction 0.02, feed 6.44e+13 cm^-3
film atom density 5.0e+22 cm^-3
growth at 0 cm: dispersive 7.73 nm/min, plug flow 11.59 nm/min
growth at 20 cm: dispersive 2.84 nm/min, plug flow 2.59 nm/min
growth at 60 cm: dispersive 0.38 nm/min, plug flow 0.13 nm/min
the two growth profiles cross at 16.2 cm
Neglected effects, change of C(0+)/C_feed:
k_s R/D = 0.0150; radial gradients +0.093 %
UR/D = 0.20; Taylor-Aris -0.021 %
finite length +2.7e-04 %
viscosity 4e-05 Pa s, pressure drop 2.4 %; effect +0.05 %
flow faster by 2 % (in feed and tube alike): +0.99 %
hard-sphere mean free path 0.044 cm, over diameter 0.011
ramp 600 to 900 K over 5 cm, activation energy 1.6 eV
mole fraction/feed at ramp start 0.793 (+19.0 %), at ramp end 0.644 (-3.5 %)
finished without a failed check
```
